# Polarization charge and surface-donor electron supply at an AlGaN/GaN interface: a program that tests the result

```python
# Result under test: a polarization sheet charge sigma at AlGaN/GaN and a
# surface donor E_D below the barrier band edge give, at zero temperature,
# with ample donors and the Fermi energy of the electron gas neglected,
#   n = 0 for t <= t_c,  n = (sigma/e)(1 - t_c/t) for t > t_c,
#   t_c = eps (E_D - dEc)/(e sigma).
# t: barrier thickness, dEc: conduction-band step, n: areal electron density.
# Internal units: eV, nm, electrons per nm^2 (1 nm^-2 = 100e12 cm^-2).
import numpy as np
from scipy import constants as c
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

# Rough typical material parameters; pairs are (GaN, AlN).
x = 0.34
def mix_linear(pair):
    return (1 - x) * pair[0] + x * pair[1]

a_gan = 3.189
a_bar = mix_linear((3.189, 3.112))       # angstrom
c13 = mix_linear((103., 108.))           # GPa
c33 = mix_linear((405., 373.))           # GPa
e31 = mix_linear((-0.49, -0.60))         # C/m^2
e33 = mix_linear((0.73, 1.46))           # C/m^2
psp_gan = -0.029                         # C/m^2
psp_bar = mix_linear((-0.029, -0.081))
gap_gan = 3.42
gap_bar = mix_linear((3.42, 6.13)) - 1.0 * x * (1 - x)
dEc = 0.70 * (gap_bar - gap_gan)
E_D = 1.65
eps_r = 10.3
mass = 0.20
donors = 0.50                            # nm^-2, used at finite temperature

# Polarization charge
strain = (a_gan - a_bar) / a_bar
strain_z = -2 * strain * c13 / c33
p_pz = 2 * strain * (e31 - e33 * c13 / c33)
sigma_si = psp_gan - psp_bar - p_pz
sigma = sigma_si / c.e * 1e-18
q = c.e / (c.epsilon_0 * eps_r) * 1e9     # e/eps in V nm

def elastic_energy(ez):
    c11_plus_c12 = 535.
    return c11_plus_c12*strain**2 + 2*c13*strain*ez + 0.5*c33*ez**2

best = minimize_scalar(elastic_energy, bracket=(-0.02, 0.01))
assert abs(best.x - strain_z) < 1e-6
assert abs(2*e31*strain + e33*best.x - p_pz) < 1e-6

# Simple density law
transfer = E_D - dEc
onset = transfer / (q * sigma)
def simple_density(t):
    return max(0.0, sigma * (1 - onset / t))

assert abs(onset - 3.5) < 0.1

# Independent road: minimize field energy plus electron-transfer energy.
for t in (0.8*onset, 0.98*onset, 1.02*onset, 2*onset, 20.):
    def total_energy(n):
        return 0.5*q*(sigma-n)**2*t + n*transfer
    found = minimize_scalar(total_energy, bounds=(0, sigma),
                            method='bounded', options={'xatol': 1e-9})
    assert abs(found.x - simple_density(t)) < 2e-5

# Independent road: Poisson equation with bound charge -dP/dz.
# Here z points from the surface into GaN, opposite to [0001].
def gan_band_edge(t, n):
    step = 0.1
    interface = int(round(t / step))
    size = interface + 101
    pol = np.full(size - 1, -psp_gan)
    pol[:interface] = -(psp_bar + p_pz)
    charge = np.zeros(size)
    charge[1:-1] = -np.diff(pol) / c.e * 1e-18
    charge[interface] -= n
    matrix = np.zeros((size, size))
    rhs = q * step * charge
    for j in range(1, size - 1):
        matrix[j, j-1:j+2] = (-1, 2, -1)
    matrix[0, 0] = 1
    rhs[0] = -transfer
    matrix[-1, -2:] = (-1, 1)
    potential = np.linalg.solve(matrix, rhs)
    return -potential[interface]

for t in (5., 10., 20.):
    assert abs(gan_band_edge(t, simple_density(t))) < 1e-8

# Self-consistent electron gas with a finite band step.
kin = c.hbar**2 / (2*mass*c.m_e*c.e) * 1e18
dos = 1 / (2*np.pi*kin)
k_ev = c.k / c.e

def electron_gas(n, temp, buffer=30., h=0.1):
    """Return Fermi energy above GaN edge and the barrier thickness."""
    depth = 3.0
    nb = int(round(depth / h))
    nw = int(round(buffer / h))
    z = (np.arange(nb + nw) - nb + 0.5) * h
    b = (33*q*n / (16*kin))**(1/3)
    density = np.where(z > 0, z*z*np.exp(-b*z), 0.)
    density *= n / (h*density.sum())
    kt = k_ev * temp
    hop = kin / h**2
    mixing = 0.07
    previous = np.inf
    for iteration in range(1500):
        right = h*np.cumsum(density[::-1])[::-1]
        slope = q*right
        v = np.empty(nb + nw)
        v[nb] = 0.5*h*slope[nb]
        v[nb+1:] = v[nb] + h*np.cumsum(slope[nb+1:])
        v[nb-1] = dEc - 0.5*h*(slope[nb] - q*sigma)
        left_slopes = slope[1:nb] - q*sigma
        v[:nb-1] = v[nb-1] - h*np.cumsum(left_slopes[::-1])[::-1]
        levels, waves = eigh_tridiagonal(
            2*hop+v, -hop*np.ones(nb+nw-1),
            select='i', select_range=(0, 17))
        def occupations(ef):
            return dos*kt*np.logaddexp(0, (ef-levels)/kt)
        fermi = brentq(lambda ef: occupations(ef).sum()-n,
                       levels[0]-40*kt, levels[0]+n/dos+kt,
                       xtol=1e-13)
        new = (waves**2 @ occupations(fermi)) / h
        error = h*np.abs(new-density).sum()/n
        if error < 1e-5:
            break
        if error > previous:
            mixing = max(0.01, 0.7*mixing)
        previous = error
        density += mixing*(new-density)
    assert error < 1e-5, (n, temp, error)
    v_wall = v[0] + 0.5*h*q*(sigma-n)
    surface_barrier = E_D - kt*np.log((donors/n-1)/2)
    t = depth + (surface_barrier+fermi-v_wall)/(q*(sigma-n))
    return fermi, t

cold = 0.5
fermi_low, t_low = electron_gas(1e-4, cold, buffer=200.)
fermi_mid, t_mid = electron_gas(8e-4, cold, buffer=120.)
exponent = np.log(fermi_mid/fermi_low)/np.log(8)
assert 0.60 < exponent < 0.74
assert onset < t_low < t_mid

fermi_cold, t_cold = electron_gas(0.01, cold)
fermi_warm, t_warm = electron_gas(0.01, 300.)
assert t_cold > onset and t_warm < t_cold

t_device = 20.
n_device = simple_density(t_device)
def thickness_error(n):
    return (electron_gas(n, 300.)[1]-t_device)*(sigma-n)
n_full = brentq(thickness_error, 0.12, n_device, xtol=2e-5)
fermi_full, t_full = electron_gas(n_full, 300.)
fermi_zero, t_zero = electron_gas(n_full, cold)
fine_t = electron_gas(n_full, 300., h=0.05)[1]
assert abs(t_full-t_device) < 0.02
assert abs(fine_t/t_full-1) < 0.01
assert n_full < n_device

# Sizes of other neglected effects
k_fermi = np.sqrt(2*np.pi*n_full)
exchange = 2/np.pi*k_fermi*q/(4*np.pi)
n_exchange = exchange/(q*t_device)
sigma_relaxed = (psp_gan-psp_bar-0.9*p_pz)/c.e*1e-18
n_relaxed = sigma_relaxed-transfer/(q*t_device)
valence_t = (gap_bar-dEc)/(q*sigma)
def tunnel_exponent(t):
    return 2*quad(lambda z: np.sqrt((E_D-transfer*z/t)/kin), 0, t)[0]

def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")

show("Al fraction", x, "(1)", 2)
show("GaN lattice constant", a_gan, "angstrom", 4)
show("barrier lattice constant", a_bar, "angstrom", 4)
show("in-plane strain", 100*strain, "percent", 4)
show("normal strain", 100*strain_z, "percent", 4)
show("barrier C13", c13, "GPa", 1)
show("barrier C33", c33, "GPa", 1)
show("barrier e31", e31, "C/m2", 4)
show("barrier e33", e33, "C/m2", 4)
show("GaN spontaneous polarization", 100*psp_gan, "uC/cm2")
show("barrier spontaneous polarization", 100*psp_bar, "uC/cm2")
show("piezoelectric polarization", 100*p_pz, "uC/cm2")
show("interface sheet charge", 100*sigma_si, "uC/cm2")
show("sheet charge / e", 100*sigma, "1e12 cm-2", 2)
show("relative permittivity", eps_r, "(1)", 1)
show("GaN band gap", gap_gan, "eV")
show("barrier band gap", gap_bar, "eV")
show("conduction-band step", dEc, "eV")
show("surface donor depth", E_D, "eV", 2)
show("donor depth minus band step", transfer, "eV")
show("onset thickness", onset, "nm")
show("barrier field below onset", 10*q*sigma, "MV/cm")
for t in (3., 4., 5., 7., 10., 20., 30.):
    show(f"simple density at {t:.0f} nm", 100*simple_density(t),
         "1e12 cm-2", 2)
show("simple barrier field at 20 nm", 10*transfer/t_device, "MV/cm")
show("no-donor valence-band thickness", valence_t, "nm", 2)
show("electron mass", mass, "free-electron masses", 2)
show("assumed surface donor density", 100*donors, "1e12 cm-2", 1)
show("cold-run temperature", cold, "K", 1)
show("low-density Fermi-energy exponent", exponent, "(1)")
show("cold thickness for 0.01e12 cm-2", t_low, "nm")
show("cold thickness for 1e12 cm-2", t_cold, "nm")
show("300 K thickness for 1e12 cm-2", t_warm, "nm")
show("20 nm, 300 K self-consistent density", 100*n_full,
     "1e12 cm-2", 2)
show("its change from simple law", 100*(n_full/n_device-1), "percent", 1)
show("its Fermi energy above GaN edge", fermi_full, "eV")
show("cold thickness at that density", t_zero, "nm", 2)
show("2D exchange energy size", exchange, "eV")
show("exchange density-shift size, zero-width gas", 100*n_exchange, "1e12 cm-2", 2)
show("simple 20 nm density, 10% strain relaxed", 100*n_relaxed,
     "1e12 cm-2", 2)
show("onset if sigma is 10% lower", onset/0.9, "nm", 2)
show("onset if sigma is 10% higher", onset/1.1, "nm", 2)
show("WKB exponent at onset", tunnel_exponent(onset), "(1)", 1)
show("WKB exponent at 20 nm, simple barrier field", tunnel_exponent(t_device), "(1)", 1)
print("all good")
```

Running it gives:

```
Al fraction: 0.34 (1)
GaN lattice constant: 3.1890 angstrom
barrier lattice constant: 3.1628 angstrom
in-plane strain: 0.8277 percent
normal strain: -0.4398 percent
barrier C13: 104.7 GPa
barrier C33: 394.1 GPa
barrier e31: -0.5274 C/m2
barrier e33: 0.9782 C/m2
GaN spontaneous polarization: -2.900 uC/cm2
barrier spontaneous polarization: -4.668 uC/cm2
piezoelectric polarization: -1.303 uC/cm2
interface sheet charge: 3.071 uC/cm2
sheet charge / e: 19.17 1e12 cm-2
relative permittivity: 10.3 (1)
GaN band gap: 3.420 eV
barrier band gap: 4.117 eV
conduction-band step: 0.488 eV
surface donor depth: 1.65 eV
donor depth minus band step: 1.162 eV
onset thickness: 3.451 nm
barrier field below onset: 3.368 MV/cm
simple density at 3 nm: 0.00 1e12 cm-2
simple density at 4 nm: 2.63 1e12 cm-2
simple density at 5 nm: 5.94 1e12 cm-2
simple density at 7 nm: 9.72 1e12 cm-2
simple density at 10 nm: 12.55 1e12 cm-2
simple density at 20 nm: 15.86 1e12 cm-2
simple density at 30 nm: 16.96 1e12 cm-2
simple barrier field at 20 nm: 0.581 MV/cm
no-donor valence-band thickness: 10.78 nm
electron mass: 0.20 free-electron masses
assumed surface donor density: 50.0 1e12 cm-2
cold-run temperature: 0.5 K
low-density Fermi-energy exponent: 0.669 (1)
cold thickness for 0.01e12 cm-2: 3.462 nm
cold thickness for 1e12 cm-2: 3.888 nm
300 K thickness for 1e12 cm-2: 3.513 nm
20 nm, 300 K self-consistent density: 14.63 1e12 cm-2
its change from simple law: -7.7 percent
its Fermi energy above GaN edge: 0.446 eV
cold thickness at that density: 20.12 nm
2D exchange energy size: 0.085 eV
exchange density-shift size, zero-width gas: 0.24 1e12 cm-2
simple 20 nm density, 10% strain relaxed: 15.05 1e12 cm-2
onset if sigma is 10% lower: 3.83 nm
onset if sigma is 10% higher: 3.14 nm
WKB exponent at onset: 16.1 (1)
WKB exponent at 20 nm, simple barrier field: 93.5 (1)
all good
```
